# Why a fluorine-terminated CaF2(111) surface can leave a monolayer's gap clean: verification in Python

```python
"""Why ideal CaF2(111) gives a low-defect interface with a monolayer.

Result under test: an ionic gap set mainly by site energies survives a cut that changes them little;
a stoichiometric F-Ca-F termination has exactly filled shells; its static field
outside decays as exp(-G s); weak coupling then adds no level deep in the channel gap.
Symbols: a cubic lattice constant, a_s surface lattice constant, d trilayer
spacing, area surface cell area, G shortest surface reciprocal vector, s height
above the outer F plane, K = e^2/(4 pi eps0). Lengths in nm, energies in eV.
Potentials are energies of a positive unit charge; electron energies are opposite.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import erfc

K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
a = 0.546                       # rough CaF2 lattice constant
a_s, d = a / np.sqrt(2), a / np.sqrt(3)
a1 = a_s * np.array([1.0, 0.0, 0.0])
a2 = a_s * np.array([0.5, np.sqrt(3) / 2, 0.0])
tau = (a1 + a2) / 3
up = np.array([0.0, 0.0, 1.0])
area = np.linalg.norm(np.cross(a1, a2))
G = 4 * np.pi / (np.sqrt(3) * a_s)


def grid(limits):
    return np.array(list(itertools.product(*[range(-n, n + 1) for n in limits])))


def trilayers(layers):
    """Positions and charges, ordered Ca, upper F, lower F in each trilayer."""
    pos, charge = [], []
    for m in layers:
        pos += [m * tau + m * d * up,
                (m + 1) * tau + (m + 0.25) * d * up,
                (m - 1) * tau + (m - 0.25) * d * up]
        charge += [2.0, -1.0, -1.0]
    return np.array(pos), np.array(charge)


# ---------- Planar Fourier sum, valid outside the listed trilayers ----------
surface_recip = 2 * np.pi * np.linalg.inv(np.array([a1[:2], a2[:2]])).T
surface_n = grid([5, 5])
surface_g = surface_n[np.any(surface_n != 0, axis=1)] @ surface_recip
surface_gabs = np.linalg.norm(surface_g, axis=1)


def planar_potential(point, layers):
    pos, charge = trilayers(layers)
    total = 0.0
    for r, q in zip(pos, charge):
        rel = point - r
        total += q * np.sum(np.exp(-surface_gabs * abs(rel[2])) / surface_gabs
                            * np.cos(surface_g @ rel[:2]))
    return 2 * np.pi * K / area * total


# ---------- Three-dimensional Ewald sum ----------
def ewald(cell, pos, charge):
    split, rcut, gcut = 5.0, 1.25, 60.0
    recip = 2 * np.pi * np.linalg.inv(cell).T
    nr = np.ceil(rcut * np.linalg.norm(recip, axis=1) / (2 * np.pi)).astype(int) + 2
    images = grid(nr) @ cell
    ng = np.ceil(gcut * np.linalg.norm(cell, axis=1) / (2 * np.pi)).astype(int)
    g = grid(ng) @ recip
    g2 = np.sum(g * g, axis=1)
    keep = (g2 > 1e-9) & (g2 < gcut**2)
    g, g2 = g[keep], g2[keep]
    weight = 4 * np.pi / abs(np.linalg.det(cell)) * np.exp(-g2 / (4 * split**2)) / g2
    potential = []
    for i in range(len(pos)):
        rel = pos[i] - pos
        r = np.linalg.norm(rel[:, None, :] + images[None, :, :], axis=2)
        safe = np.where(r > 1e-8, r, 1.0)
        near = np.where(r > 1e-8, erfc(split * safe) / safe, 0.0).sum(axis=1)
        far = weight @ np.cos(g @ rel.T)
        potential.append(charge @ (near + far) - 2 * split / np.sqrt(np.pi) * charge[i])
    return K * np.array(potential)


bulk_cell = np.array([a1, a2, tau + d * up])
bulk_pos, bulk_q = trilayers([0])
bulk_v = ewald(bulk_cell, bulk_pos, bulk_q)
bulk_energy = 0.5 * bulk_q @ bulk_v

# Direct sum: each Ca carries eight quarter-charged F corners (neutral cubic unit).
n = grid([16, 16, 16])
n = n[(n.sum(axis=1) % 2 == 0) & (np.sum(n * n, axis=1) <= 256)]
centres = n * a / 2
corners = np.array(list(itertools.product([-1, 1], repeat=3))) * a / 4


def cubic_unit_potential(point):
    total = 0.0
    for shift, q in [(np.zeros(3), 2.0)] + [(c, -0.25) for c in corners]:
        r = np.linalg.norm(centres + shift - point, axis=1)
        total += q * np.sum(1 / r[r > 1e-8])
    return K * total


direct_energy = cubic_unit_potential(np.zeros(3)) - cubic_unit_potential(corners[-1])
assert abs(direct_energy - bulk_energy) < 2e-3

# ---------- Cleavage energy and surface site shifts ----------
N = 4
slab_cell = np.array([a1, a2, (N * d + 0.8) * up])
slab_pos, slab_q = trilayers(range(N))
slab_v = ewald(slab_cell, slab_pos, slab_q)
slab_energy = 0.5 * slab_q @ slab_v
above, below = range(N, N + 5), range(-5, 0)
removed_above = np.array([planar_potential(p, above) for p in slab_pos])
cut_energy = slab_q @ removed_above
assert abs(cut_energy - (N * bulk_energy - slab_energy)) < 1e-3
# Removing a positive potential raises an electron level by the same amount.
site_shift = removed_above + np.array([planar_potential(p, below) for p in slab_pos])
ca_top, f_top = 3 * (N - 1), 3 * (N - 1) + 1
shift_f, shift_ca = site_shift[f_top], site_shift[ca_top]
ewald_change = (slab_v[f_top] - slab_v[ca_top]) - (bulk_v[1] - bulk_v[0])
assert abs(ewald_change + shift_f - shift_ca) < 1e-3


# ---------- Lateral potential ripple above the surface ----------
# Rigid point ions: polarization of the outer F is left out and can change the ripple
# by more than the printed digits suggest.
def ripple(s):
    ph = np.exp(2j * np.pi / 3)
    c = (2 * np.exp(-G * d / 4) - np.conj(ph) - ph * np.exp(-G * d / 2)) \
        / (1 - ph * np.exp(-G * d))
    return np.sqrt(6) * 2 * np.pi * K / (area * G) * abs(c) * np.exp(-G * s)


disc_n = grid([95, 95])
disc = disc_n[:, :1] * a1 + disc_n[:, 1:] * a2
disc = disc[np.linalg.norm(disc, axis=1) < 30.0]
top_pos, top_q = trilayers([0, -1, -2])
ions = (disc[None, :, :] + top_pos[:, None, :]).reshape(-1, 3)
ion_q = np.repeat(top_q, len(disc))


def direct_ripple(s):
    values = []
    for i, j in itertools.product(range(6), repeat=2):
        p = (i - 3) / 6 * a1 + (j - 3) / 6 * a2 + (d / 4 + s) * up
        rel = ions - p
        values.append(K * np.sum(ion_q / np.sqrt(np.einsum('ij,ij->i', rel, rel))))
    return np.std(values)


z_s = 0.30                     # rough F-plane to S-plane spacing
z_mo = z_s + 0.156             # plus rough S-to-Mo plane spacing
direct_s, direct_mo = direct_ripple(z_s), direct_ripple(z_mo)
# Higher harmonics and the finite disc limit the agreement to about a percent.
assert abs(direct_s / ripple(z_s) - 1) < 0.01
assert abs(direct_mo / ripple(z_mo) - 1) < 0.02

# ---------- Tight-binding crystal and slabs: F 2p and Ca 4s ----------
E_CA, T_SP, PP_SIGMA, PP_PI, T_SS = 15.0, 1.5, 0.4, -0.1, -0.15


def bands(cell, pos, charge, shift, k_fraction):
    order = np.argsort(charge, kind='stable')       # F block first
    pos, charge, shift = pos[order], charge[order], shift[order]
    size = np.where(charge < 0, 3, 1)
    start = np.concatenate([[0], np.cumsum(size)])
    n_f = 3 * int(np.sum(charge < 0))
    images = grid([3, 3, 3]) @ cell
    bonds = []
    for i, j in itertools.product(range(len(pos)), repeat=2):
        rel = pos[j] - pos[i] + images
        dist = np.linalg.norm(rel, axis=1)
        fi, fj = charge[i] < 0, charge[j] < 0
        length = a / 2 if fi and fj else (a * np.sqrt(3) / 4 if fi != fj else a_s)
        for r in rel[abs(dist - length) < 0.005]:
            u = r / np.linalg.norm(r)
            if fi and fj:
                block = (PP_SIGMA - PP_PI) * np.outer(u, u) + PP_PI * np.eye(3)
            elif fj:
                block = T_SP * u[None, :]
            elif fi:
                block = -T_SP * u[:, None]
            else:
                block = np.array([[T_SS]])
            bonds.append((i, j, r, block))
    onsite = np.repeat(np.where(charge < 0, 0.0, E_CA) + shift, size)
    recip = 2 * np.pi * np.linalg.inv(cell).T
    levels, f_max, ca_min = [], -np.inf, np.inf
    for k in k_fraction @ recip:
        h = np.diag(onsite).astype(complex)
        for i, j, r, block in bonds:
            h[start[i]:start[i + 1], start[j]:start[j + 1]] += block * np.exp(1j * k @ r)
        assert np.allclose(h, h.conj().T)
        levels.append(np.linalg.eigvalsh(h))
        f_max = max(f_max, np.linalg.eigvalsh(h[:n_f, :n_f])[-1])
        ca_min = min(ca_min, np.linalg.eigvalsh(h[n_f:, n_f:])[0])
    return np.array(levels), f_max, ca_min, n_f


k_bulk = np.array(list(itertools.product(range(6), repeat=3))) / 6
k_slab = np.array([(i, j, 0) for i in range(6) for j in range(6)]) / 6
bulk_lv, bulk_f, bulk_ca, bulk_nf = bands(bulk_cell, bulk_pos, bulk_q, np.zeros(3), k_bulk)
slab_lv, slab_f, slab_ca, slab_nf = bands(slab_cell, slab_pos, slab_q, site_shift, k_slab)
bulk_gap = bulk_lv[:, bulk_nf].min() - bulk_lv[:, bulk_nf - 1].max()
slab_gap = slab_lv[:, slab_nf].min() - slab_lv[:, slab_nf - 1].max()
for lv, f_edge, ca_edge, nf in [(bulk_lv, bulk_f, bulk_ca, bulk_nf),
                               (slab_lv, slab_f, slab_ca, slab_nf)]:
    assert f_edge < ca_edge
    assert lv[:, nf - 1].max() <= f_edge + 1e-8
    assert lv[:, nf].min() >= ca_edge - 1e-8
assert slab_f <= bulk_f + site_shift[slab_q < 0].max() + 1e-8
assert slab_ca >= bulk_ca + site_shift[slab_q > 0].min() - 1e-8

midgap = 0.5 * (slab_f + slab_ca)


def leftover_electrons(levels, charge):
    """Neutral-atom valence electrons minus places below the ionic gap."""
    filled = np.sum(levels < midgap, axis=1)
    assert np.all(filled == filled[0])
    return int(5 * np.sum(charge < 0) + 2 * np.sum(charge > 0) - 2 * filled[0])


keep = np.arange(len(slab_pos)) != f_top
missing_lv = bands(slab_cell, slab_pos[keep], slab_q[keep], site_shift[keep], k_slab)[0]
extra_pos = np.vstack([slab_pos, (N - 1) * tau + (N - 0.25) * d * up])
extra_q = np.append(slab_q, -1.0)
extra_lv = bands(slab_cell, extra_pos, extra_q, np.append(site_shift, 0.0), k_slab)[0]
left_ideal = leftover_electrons(slab_lv, slab_q)
left_missing = leftover_electrons(missing_lv, slab_q[keep])
left_extra = leftover_electrons(extra_lv, extra_q)
assert (left_ideal, left_missing, left_extra) == (0, 1, -1)

# Contrast: a covalent gap made by hopping, cut through a strong bond.
strong, weak, sites = 3.0, 1.0, 40
hop = np.array([weak if i % 2 == 0 else strong for i in range(sites - 1)])
open_chain = np.diag(hop, 1) + np.diag(hop, -1)
ring = open_chain.copy()
ring[0, -1] = ring[-1, 0] = strong
ring_gap = 2 * np.min(abs(np.linalg.eigvalsh(ring)))
cut_level = np.min(abs(np.linalg.eigvalsh(open_chain)))
assert ring_gap > 3.9 and cut_level < 1e-6

# ---------- Filled-filled repulsion against a half-filled orbital ----------
overlap, reduced = 0.05, -0.30


def two_orbital_energy(ea, eb, na, nb):
    h = reduced + overlap * (ea + eb) / 2
    e = eigh([[ea, h], [h, eb]], [[1, overlap], [overlap, 1]], eigvals_only=True)
    count = na + nb
    return min(count, 2) * e[0] + max(count - 2, 0) * e[1] - na * ea - nb * eb


closed_change = two_orbital_energy(-3.0, 0.0, 2, 2)
dangling_change = two_orbital_energy(0.0, 1.0, 2, 1)
assert abs(closed_change + 4 * overlap * reduced / (1 - overlap**2)) < 1e-10
assert closed_change > 0 > dangling_change

# ---------- Monolayer levels coupled to dielectric levels ----------
gap_d, gap_m, valence_offset, v = 12.0, 2.2, 6.5, 0.30   # rough gaps and offset
conduction_offset = gap_d - gap_m - valence_offset
delta_v = valence_offset - shift_f
delta_c = conduction_offset + shift_ca
edge_bound = v**2 / min(delta_v, delta_c)
mono = np.concatenate([np.linspace(-3, 0, 10), np.linspace(gap_m, gap_m + 2, 10)])
diel = np.concatenate([np.linspace(-delta_v - 3, -delta_v, 30),
                       np.linspace(gap_m + delta_c, gap_m + delta_c + 4, 30)])


def coupled_levels(d_levels, coupling):
    h = np.block([[np.diag(mono), coupling], [coupling.T, np.diag(d_levels)]])
    e = np.linalg.eigvalsh(h)
    dist_m = np.min(abs(e[:, None] - mono), axis=1)
    dist_d = np.min(abs(e[:, None] - d_levels), axis=1)
    assert np.all(dist_m * dist_d <= np.linalg.norm(coupling, 2)**2 + 1e-9)
    return e


rng = np.random.default_rng(7)
random_v = rng.normal(size=(20, 60))
random_v *= v / np.linalg.norm(random_v, 2)
edge_v = np.zeros((20, 60))
edge_v[9, 29] = edge_v[10, 30] = v
for coupling in (random_v, edge_v):
    e = coupled_levels(diel, coupling)
    assert not np.any((e > edge_bound + 1e-9) & (e < gap_m - edge_bound - 1e-9))
    coupled_gap = e[e > gap_m / 2].min() - e[e < gap_m / 2].max()
defect_v = rng.normal(size=(20, 61))
defect_v *= v / np.linalg.norm(defect_v, 2)
e = coupled_levels(np.append(diel, gap_m / 2), defect_v)
defect_levels = e[(e > 0.4) & (e < gap_m - 0.4)]
assert len(defect_levels) == 1

# ---------- Sizes of some neglected effects ----------
# The dipole induced on the outer F is not included; it can shift the band alignment
# by more than the rigid F-plane relaxation does.
temperature, eps_static = 300.0, 6.8           # rough static permittivity
kt = sc.k * temperature / sc.e
phonon = 0.030                                # rough F vibration quantum, eV
mass_f = 19.0 * sc.atomic_mass
u_thermal = 1e9 * np.sqrt(sc.hbar**2 / (2 * mass_f * phonon * sc.e)
                          / np.tanh(phonon / (2 * kt)))
thermal_potential = K * u_thermal / z_mo**2
vacancy_potential = 2 * K / ((1 + eps_static) * z_mo)
relaxation = 0.002                             # rough rigid F-plane motion, nm
relaxation_step = 4 * np.pi * K * relaxation / area
gate_field = 3.0                              # MV/cm inside CaF2
gate_drop = eps_static * gate_field * 0.1 * z_s
hamaker = 1e-19                               # rough Hamaker constant, J
adhesion = hamaker / (12 * np.pi * (z_s * 1e-9)**2)
site_density = 1e14 / area
ev_nm2_to_j_m2 = sc.e * 1e18


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("CaF2 lattice constant (rough input)", a, "nm")
show("surface lattice constant", a_s, "nm")
show("trilayer spacing d", d, "nm")
show("surface cell area", area, "nm^2")
show("shortest surface wavevector G", G, "1/nm")
show("Madelung energy per CaF2, Ewald", bulk_energy, "eV", 6)
show("Madelung energy per CaF2, direct", direct_energy, "eV", 6)
show("electrostatic energy cut per surface cell", cut_energy, "eV")
show("same from Ewald slab", N * bulk_energy - slab_energy, "eV")
show("cut energy / Madelung energy", 100 * cut_energy / bulk_energy, "%", 3)
show("cut energy per area", -cut_energy / area * ev_nm2_to_j_m2, "J/m^2", 3)
show("outer F electron-level shift", shift_f, "eV", 3)
show("outer Ca electron-level shift", shift_ca, "eV", 3)
print(f"model Ca level, sp hop: {E_CA}, {T_SP} eV")
print(f"model pp-sigma, pp-pi, ss hops: {PP_SIGMA}, {PP_PI}, {T_SS} eV")
show("bulk block gap beta-alpha", bulk_ca - bulk_f, "eV")
show("bulk tight-binding gap", bulk_gap, "eV")
show("slab block gap beta-alpha", slab_ca - slab_f, "eV")
show("four-trilayer slab tight-binding gap", slab_gap, "eV")
print(f"leftover electrons/cell, ideal: {left_ideal}")
print(f"leftover electrons/cell, one F missing: {left_missing}")
print(f"leftover electrons/cell, one F extra: {left_extra}")
show("surface cells per area", site_density, "cm^-2", 3)
show("defects if 0.1% of cells fail", 1e-3 * site_density, "cm^-2", 3)
print(f"covalent chain strong, weak hops: {strong}, {weak} eV")
show("covalent ring gap", ring_gap, "eV")
show("cut covalent chain, level from midgap", cut_level, "eV", 2)
show("F-to-S plane spacing (rough input)", z_s, "nm")
show("F-to-Mo plane spacing (rough input)", z_mo, "nm")
show("rms ripple at S plane, formula", 1e3 * ripple(z_s), "meV", 3)
show("rms ripple at S plane, direct", 1e3 * direct_s, "meV", 3)
show("rms ripple at Mo plane, formula", 1e3 * ripple(z_mo), "meV", 3)
show("rms ripple at Mo plane, direct", 1e3 * direct_mo, "meV", 3)
show("Mo-plane ripple if 0.05 nm closer", 1e3 * ripple(z_mo - 0.05), "meV", 3)
print(f"orbital overlap, reduced coupling: {overlap}, {reduced} eV")
show("filled-filled energy change", closed_change, "eV", 3)
show("filled-half-filled energy change", dangling_change, "eV", 3)
print(f"CaF2, monolayer gaps (rough): {gap_d}, {gap_m} eV")
print(f"valence, conduction offsets: {valence_offset}, {conduction_offset:.2f} eV")
print(f"offsets after surface shifts: {delta_v:.2f}, {delta_c:.2f} eV")
show("interface coupling norm v", v, "eV")
show("largest edge shift into monolayer gap", 1e3 * edge_bound, "meV", 3)
show("monolayer gap with edge coupling", coupled_gap, "eV")
show("surviving defect level above valence edge", defect_levels[0], "eV", 3)
show("thermal energy at 300 K", 1e3 * kt, "meV", 3)
print(f"F vibration quantum (rough): {1e3 * phonon:.0f} meV")
show("F thermal rms displacement", u_thermal, "nm", 2)
show("one displaced F at Mo plane, unscreened", 1e3 * thermal_potential, "meV", 2)
show("CaF2 static permittivity (rough)", eps_static, "(relative)")
show("charged F vacancy at Mo plane", vacancy_potential, "eV", 2)
show("rigid F-plane relaxation (rough)", relaxation, "nm")
show("band-alignment step, unscreened", relaxation_step, "eV", 2)
show("gate field in CaF2", gate_field, "MV/cm")
show("upper drop across F-S spacing", gate_drop, "eV", 2)
show("Hamaker constant (rough)", hamaker, "J", 2)
show("dispersion adhesion estimate", adhesion, "J/m^2", 2)
print("ALL CHECKS PASSED")
```

Output:

```
CaF2 lattice constant (rough input): 0.546 nm
surface lattice constant: 0.3861 nm
trilayer spacing d: 0.3152 nm
surface cell area: 0.1291 nm^2
shortest surface wavevector G: 18.79 1/nm
Madelung energy per CaF2, Ewald: -30.6891 eV
Madelung energy per CaF2, direct: -30.6891 eV
electrostatic energy cut per surface cell: -1.742 eV
same from Ewald slab: -1.742 eV
cut energy / Madelung energy: 5.68 %
cut energy per area: 2.16 J/m^2
outer F electron-level shift: 1.09 eV
outer Ca electron-level shift: -0.323 eV
model Ca level, sp hop: 15.0, 1.5 eV
model pp-sigma, pp-pi, ss hops: 0.4, -0.1, -0.15 eV
bulk block gap beta-alpha: 12 eV
bulk tight-binding gap: 12 eV
slab block gap beta-alpha: 11.83 eV
four-trilayer slab tight-binding gap: 11.95 eV
leftover electrons/cell, ideal: 0
leftover electrons/cell, one F missing: 1
leftover electrons/cell, one F extra: -1
surface cells per area: 7.75e+14 cm^-2
defects if 0.1% of cells fail: 7.75e+11 cm^-2
covalent chain strong, weak hops: 3.0, 1.0 eV
covalent ring gap: 4 eV
cut covalent chain, level from midgap: 7.6e-10 eV
F-to-S plane spacing (rough input): 0.3 nm
F-to-Mo plane spacing (rough input): 0.456 nm
rms ripple at S plane, formula: 41.6 meV
rms ripple at S plane, direct: 41.6 meV
rms ripple at Mo plane, formula: 2.22 meV
rms ripple at Mo plane, direct: 2.22 meV
Mo-plane ripple if 0.05 nm closer: 5.67 meV
orbital overlap, reduced coupling: 0.05, -0.3 eV
filled-filled energy change: 0.0602 eV
filled-half-filled energy change: -0.0389 eV
CaF2, monolayer gaps (rough): 12.0, 2.2 eV
valence, conduction offsets: 6.5, 3.30 eV
offsets after surface shifts: 5.41, 2.98 eV
interface coupling norm v: 0.3 eV
largest edge shift into monolayer gap: 30.2 meV
monolayer gap with edge coupling: 2.153 eV
surviving defect level above valence edge: 1.1 eV
thermal energy at 300 K: 25.9 meV
F vibration quantum (rough): 30 meV
F thermal rms displacement: 0.0084 nm
one displaced F at Mo plane, unscreened: 58 meV
CaF2 static permittivity (rough): 6.8 (relative)
charged F vacancy at Mo plane: 0.81 eV
rigid F-plane relaxation (rough): 0.002 nm
band-alignment step, unscreened: 0.28 eV
gate field in CaF2: 3 MV/cm
upper drop across F-S spacing: 0.61 eV
Hamaker constant (rough): 1e-19 J
dispersion adhesion estimate: 0.029 J/m^2
ALL CHECKS PASSED
```
